# How many active traps carry 1 A/cm² through a gate film?: verification in Python

```python
"""
Result under test: N = J/(q R), the areal density of active traps that carries
leakage J when each electron uses one trap and each trap passes R electrons/s.
J: current density; q: elementary charge; R: net completed transfers per second.
The film has thickness t; kappa is the decay constant of the wave function;
nu is the attempt rate. Lengths are in nm and energies in eV unless named.
All material parameters are rough or round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial import cKDTree

rng = np.random.default_rng(12)
q = const.e
k_ev = const.k / q
wave_const = np.sqrt(2 * const.m_e * q) / const.hbar * 1e-9  # 1/(nm sqrt(eV))

# Inputs
J_target = 1.0            # A/cm^2
R_trap = 1.0e6            # 1/s
thickness = 4.0           # nm
voltage = 1.0             # V across the film
permittivity = 14.0
film_mass = 0.2           # electron masses
barrier = 2.0             # eV, electrode Fermi level to film band edge
trap_depth = 2.0          # eV below film band edge
metal_fermi = 5.0         # eV above the bottom of the metal band
bare_attempt = 1.0e13     # 1/s, assumed rate without a phonon barrier
T_room, T_hot = 300.0, 398.0
gate_area_nm2 = 20.0 * 50.0

N_cm2 = J_target / (q * R_trap)
N_nm2 = N_cm2 * 1e-14

# Random simulation: individual capture and emission waits in a finite cell
capture, emission = 3.0e6, 1.5e6
cell_cm2 = 1.0e-10
trap_count = int(round(N_cm2 * cell_cm2))
duration = 2.0e-3
waits = (rng.exponential(1 / capture, (trap_count, 2500))
         + rng.exponential(1 / emission, (trap_count, 2500)))
exit_times = np.cumsum(waits, axis=1)
assert exit_times[:, -1].min() > duration
J_simulated = q * np.count_nonzero(exit_times < duration) / duration / cell_cm2
R_formula = capture * emission / (capture + emission)
# Statistical error is below 0.1 percent; rounding the trap count adds 0.02.
assert abs(J_simulated / (q * N_cm2 * R_formula) - 1) < 0.005
assert abs(J_simulated / J_target - 1) < 0.005


def chain_currents(forward, backward):
    """Net steady current on each link of a chain of single-occupancy traps."""
    sites = len(forward) - 1
    size = 2**sites
    matrix = np.zeros((size, size))
    moves = []
    for state in range(size):
        for link in range(sites + 1):
            left_full = link == 0 or bool(state >> (link - 1) & 1)
            left_free = link == 0 or not (state >> (link - 1) & 1)
            right_full = link == sites or bool(state >> link & 1)
            right_free = link == sites or not (state >> link & 1)
            flip = (0 if link == 0 else 1 << (link - 1))
            flip ^= (0 if link == sites else 1 << link)
            for allowed, rate, sign in (
                    (left_full and right_free, forward[link], 1),
                    (right_full and left_free, backward[link], -1)):
                if allowed:
                    matrix[state ^ flip, state] += rate
                    matrix[state, state] -= rate
                    moves.append((link, state, sign * rate))
    system = np.vstack([matrix, np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    probability = np.linalg.lstsq(system, target, rcond=None)[0]
    currents = np.zeros(sites + 1)
    for link, state, signed_rate in moves:
        currents[link] += signed_rate * probability[state]
    return currents


def pair_rate(entry, hop, leave):
    wait = (entry**2 + entry * leave + leave**2) / (
        entry * leave * (entry + leave))
    return 1 / (wait + 1 / hop)


kL, kR, fL, fR = 2.0, 0.7, 0.9, 0.2
two_way = chain_currents([kL * fL, kR * (1 - fR)], [kL * (1 - fL), kR * fR])
assert np.allclose(two_way, kL * kR * (fL - fR) / (kL + kR), rtol=1e-10)
for entry, hop, leave in ((2.0, 0.6, 1.3), (0.2, 5.0, 3.0)):
    links = chain_currents([entry, hop, leave], [0, 0, 0])
    assert np.allclose(links, pair_rate(entry, hop, leave), rtol=1e-10)
three_chain = chain_currents([2, 5, 1, 3], [0.3, 0.2, 0.4, 0.1])
assert three_chain[0] > 0 and np.allclose(three_chain, three_chain[0])

# Random positions: nearest-neighbour distance and number under a gate
side = np.sqrt(60000 / N_nm2)
points = rng.random((60000, 2)) * side
neighbours = cKDTree(points, boxsize=side).query(points, k=2)[0][:, 1]
nearest_nm = 0.5 / np.sqrt(N_nm2)
assert abs(neighbours.mean() / nearest_nm - 1) < 0.015
gate_traps = N_nm2 * gate_area_nm2
gates = 10000
counts = np.bincount(rng.integers(0, gates, int(gate_traps * gates)),
                     minlength=gates)
gate_spread = 1 / np.sqrt(gate_traps)
assert abs(counts.std() / counts.mean() / gate_spread - 1) < 0.04

# Which positions are active
kappa = wave_const * np.sqrt(film_mass * trap_depth)
nu = 2 * R_trap * np.exp(kappa * thickness)


def trap_rate(x):
    left = nu * np.exp(-2 * kappa * x)
    right = nu * np.exp(-2 * kappa * (thickness - x))
    return left * right / (left + right)


active_width = np.pi / (2 * kappa)
area_rate = quad(trap_rate, 0, thickness, points=[thickness / 2],
                 epsabs=0, epsrel=1e-10)[0]
assert abs(trap_rate(thickness / 2) / R_trap - 1) < 1e-10
assert abs(area_rate / R_trap / active_width - 1) < 1e-4
volume_density = N_nm2 / active_width
total_cm2 = N_cm2 * thickness / active_width


def transmission(energy, bias, width, slices=500):
    """Wave-equation transmission; energy is measured from the cathode Fermi."""
    energy = np.atleast_1d(np.asarray(energy, float))
    k_left = wave_const * np.sqrt(metal_fermi + energy)
    k_right = wave_const * np.sqrt(metal_fermi + energy + bias)
    psi = np.ones_like(energy, dtype=complex)
    slope = 1j * k_right      # derivative divided by relative mass
    step = width / slices
    for index in range(slices - 1, -1, -1):
        height = barrier - bias * (index + 0.5) / slices - energy
        decay = wave_const * np.sqrt(film_mass * height)
        ch, sh = np.cosh(decay * step), np.sinh(decay * step)
        psi, slope = (psi * ch - slope * film_mass / decay * sh,
                      slope * ch - psi * decay / film_mass * sh)
    incoming = (psi + slope / (1j * k_left)) / 2
    return k_right / k_left / np.abs(incoming)**2


T_thin = transmission(0, 0, 4.0)[0]
T_thick = transmission(0, 0, 5.0)[0]
assert abs(np.log(T_thin / T_thick) / 2 / kappa - 1) < 1e-4


def linear_action(start, end, distance):
    """Integral of kappa across a linearly varying barrier."""
    a, b = np.sqrt(start), np.sqrt(end)
    return (wave_const * np.sqrt(film_mass) * distance * 2 / 3
            * (a * a + a * b + b * b) / (a + b))


action_quad = quad(lambda x: wave_const * np.sqrt(
    film_mass * (barrier - voltage * x / thickness)), 0, thickness)[0]
action_direct = linear_action(barrier, barrier - voltage, thickness)
assert abs(action_quad / action_direct - 1) < 1e-9
wkb_ratio = transmission(0, voltage, thickness)[0] / np.exp(-2 * action_direct)
assert 1 < wkb_ratio < 4.5   # interface factors multiply the bare exponential

# Direct current: parallel momentum is conserved, so film mass sets the supply
energies = np.linspace(-2.5, 0, 1001)
supply = np.minimum(-energies, voltage)
integral = np.trapezoid(transmission(energies, voltage, thickness) * supply,
                        energies) if hasattr(np, "trapezoid") else np.trapz(
    transmission(energies, voltage, thickness) * supply, energies)
J_direct = (q**3 * film_mass * const.m_e
            / (2 * np.pi**2 * const.hbar**3) * integral * 1e-4)

# Tilt of the barrier at fixed attempt rate
field = voltage / thickness   # V/nm
positions = np.linspace(0.01, thickness - 0.01, 4001)
to_cathode = linear_action(trap_depth, trap_depth + field * positions, positions)
distance_right = thickness - positions
to_anode = linear_action(trap_depth, trap_depth - field * distance_right,
                         distance_right)
tilted_rate = nu / (np.exp(2 * to_cathode) + np.exp(2 * to_anode))
best_x = positions[np.argmax(tilted_rate)]
tilt_factor = tilted_rate.max() / R_trap
assert best_x < thickness / 2

# Return flow and temperature
mid_level = barrier - trap_depth - voltage / 2


def fermi(energy, temperature):
    return 1 / (1 + np.exp(energy / (k_ev * temperature)))


return_loss = 1 - (fermi(mid_level, T_room) - fermi(mid_level + voltage, T_room))
assert 0 < return_loss < 1e-6
activation = k_ev * T_room * np.log(bare_attempt / nu)
assert activation > 0
hot_factor = np.exp(activation / k_ev * (1 / T_room - 1 / T_hot))

# Stored electron charge between electrodes held at fixed potentials
grid = np.linspace(0, thickness, 401)
dx = grid[1] - grid[0]
charge_const = q / (const.epsilon_0 * permittivity) * 1e9  # V nm


def level_shift(density):
    laplace = (np.diag(np.full(399, 2.0)) - np.diag(np.ones(398), 1)
               - np.diag(np.ones(398), -1)) / dx**2
    shift = np.zeros(401)
    shift[1:-1] = np.linalg.solve(laplace, charge_const * density[1:-1])
    return shift


sheet = np.zeros(401)
sheet[200] = 0.5 * N_nm2 / dx
sheet_shift = charge_const * 0.5 * N_nm2 * thickness / 4
assert abs(level_shift(sheet)[200] / sheet_shift - 1) < 1e-8
filled = 1 / (1 + np.exp(2 * kappa * (2 * grid - thickness)))
uniform_shift = level_shift(volume_density * filled)
uniform_field = (-3 * uniform_shift[0] + 4 * uniform_shift[1]
                 - uniform_shift[2]) / (2 * dx)


def pair_gain(points_per_axis):
    """Extra current of pairs over their two single-trap paths, first order."""
    h = thickness / points_per_axis
    x = (np.arange(points_per_axis) + 0.5) * h
    x1, x2, rho = x[:, None, None], x[None, :, None], x[None, None, :]
    entry = np.exp(-2 * kappa * x1)
    leave = np.exp(-2 * kappa * (thickness - x2))
    hop = np.exp(-2 * kappa * np.sqrt((x2 - x1)**2 + rho**2))
    single = 1 / (np.exp(2 * kappa * x) + np.exp(2 * kappa * (thickness - x)))
    gain = pair_rate(entry, hop, leave) - single[:, None, None] - single[None, :, None]
    weight = (x2 > x1) + 0.5 * (x2 == x1)
    total = np.sum(np.maximum(gain, 0) * weight * 2 * np.pi * rho) * h**3
    return volume_density * total / (single.sum() * h)


pair_ratio = pair_gain(100)
assert abs(pair_gain(70) / pair_ratio - 1) < 0.03

print(f"Target leakage J = {J_target:.1f} A/cm^2")
print(f"Transfers per trap R = {R_trap:.1e} 1/s")
print(f"Elementary charge q = {q:.4e} C")
print(f"Current per trap qR = {q * R_trap:.4e} A")
print(f"Active trap density N = {N_cm2:.3e} 1/cm^2")
print(f"Same density N = {N_nm2:.4f} 1/nm^2")
print(f"N for two traps per path = {2 * N_cm2:.3e} 1/cm^2")
print(f"N for three traps per path = {3 * N_cm2:.3e} 1/cm^2")
print(f"N if R is ten times smaller = {J_target / (q * R_trap / 10):.3e} 1/cm^2")
print(f"Simulation: capture rate = {capture:.2e} 1/s")
print(f"Simulation: emission rate = {emission:.2e} 1/s")
print(f"Simulation: cell area = {cell_cm2:.1e} cm^2")
print(f"Simulation: traps in cell = {trap_count}")
print(f"Simulation: duration = {duration * 1e3:.1f} ms")
print(f"Simulation: current density = {J_simulated:.4f} A/cm^2")
print(f"Area per trap = {1 / N_nm2:.2f} nm^2")
print(f"Spacing 1/sqrt(N) = {1 / np.sqrt(N_nm2):.2f} nm")
print(f"Mean nearest-neighbour distance = {nearest_nm:.2f} nm")
print(f"Gate area = {gate_area_nm2:.0f} nm^2")
print(f"Mean traps under gate = {gate_traps:.1f}")
print(f"Relative random spread = {100 * gate_spread:.1f} percent")
print(f"Film thickness = {thickness:.1f} nm; voltage = {voltage:.1f} V")
print(f"Applied field = {10 * field:.2f} MV/cm")
print(f"Relative permittivity = {permittivity:.0f}")
print(f"Film mass = {film_mass:.2f} electron masses")
print(f"Electrode barrier = {barrier:.1f} eV; trap depth = {trap_depth:.1f} eV")
print(f"Metal Fermi energy = {metal_fermi:.1f} eV")
print(f"Decay constant kappa = {kappa:.3f} 1/nm")
print(f"Mid-film capture rate = {2 * R_trap:.1e} 1/s")
print(f"Required attempt rate nu = {nu:.2e} 1/s")
print(f"Equivalent active width w = {active_width:.3f} nm")
print(f"Uniform volume density N/w = {volume_density * 1e21:.2e} 1/cm^3")
print(f"Uniform total density N t/w = {total_cm2:.2e} 1/cm^2")
print(f"Direct tunnelling current = {J_direct:.2e} A/cm^2")
print(f"Wave/exponential transmission ratio = {wkb_ratio:.2f}")
print(f"Tilt: best trap position = {best_x:.2f} nm from cathode")
print(f"Tilt: peak rate factor = {tilt_factor:.3f}")
print(f"Mid-film trap level from cathode Fermi = {mid_level:.2f} eV")
print(f"Return-flow fractional loss at {T_room:.0f} K = {return_loss:.1e}")
print(f"Assumed bare attempt rate = {bare_attempt:.1e} 1/s")
print(f"Inferred activation energy = {activation:.3f} eV")
print(f"Rate factor from {T_room:.0f} K to {T_hot:.0f} K = {hot_factor:.2f}")
print(f"Required N at {T_hot:.0f} K = {N_cm2 / hot_factor:.2e} 1/cm^2")
print(f"Half-filled sheet: level shift = {sheet_shift:.3f} eV")
print(f"Uniform traps: mid-film level shift = {uniform_shift[200]:.3f} eV")
print(f"Uniform traps: opposing cathode field = {10 * uniform_field:.2f} MV/cm")
print(f"Uniform traps: pair gain/single current = {pair_ratio:.2f}")
print("all tests passed")
```

Running it gives:

```
Target leakage J = 1.0 A/cm^2
Transfers per trap R = 1.0e+06 1/s
Elementary charge q = 1.6022e-19 C
Current per trap qR = 1.6022e-13 A
Active trap density N = 6.242e+12 1/cm^2
Same density N = 0.0624 1/nm^2
N for two traps per path = 1.248e+13 1/cm^2
N for three traps per path = 1.872e+13 1/cm^2
N if R is ten times smaller = 6.242e+13 1/cm^2
Simulation: capture rate = 3.00e+06 1/s
Simulation: emission rate = 1.50e+06 1/s
Simulation: cell area = 1.0e-10 cm^2
Simulation: traps in cell = 624
Simulation: duration = 2.0 ms
Simulation: current density = 0.9996 A/cm^2
Area per trap = 16.02 nm^2
Spacing 1/sqrt(N) = 4.00 nm
Mean nearest-neighbour distance = 2.00 nm
Gate area = 1000 nm^2
Mean traps under gate = 62.4
Relative random spread = 12.7 percent
Film thickness = 4.0 nm; voltage = 1.0 V
Applied field = 2.50 MV/cm
Relative permittivity = 14
Film mass = 0.20 electron masses
Electrode barrier = 2.0 eV; trap depth = 2.0 eV
Metal Fermi energy = 5.0 eV
Decay constant kappa = 3.240 1/nm
Mid-film capture rate = 2.0e+06 1/s
Required attempt rate nu = 8.51e+11 1/s
Equivalent active width w = 0.485 nm
Uniform volume density N/w = 1.29e+20 1/cm^3
Uniform total density N t/w = 5.15e+13 1/cm^2
Direct tunnelling current = 4.59e-02 A/cm^2
Wave/exponential transmission ratio = 3.77
Tilt: best trap position = 1.85 nm from cathode
Tilt: peak rate factor = 1.158
Mid-film trap level from cathode Fermi = -0.50 eV
Return-flow fractional loss at 300 K = 8.0e-09
Assumed bare attempt rate = 1.0e+13 1/s
Inferred activation energy = 0.064 eV
Rate factor from 300 K to 398 K = 1.83
Required N at 398 K = 3.40e+12 1/cm^2
Half-filled sheet: level shift = 0.040 eV
Uniform traps: mid-film level shift = 0.166 eV
Uniform traps: opposing cathode field = 2.49 MV/cm
Uniform traps: pair gain/single current = 20.95
all tests passed
```
